# The angular gap in a fivefold twin of diamond: test program

```python
"""
Result under test: five regular diamond tetrahedra, joined by {111} mirror
twins around one edge, leave the gap
    delta = 2*pi - 5*theta = arccos(241/243),   cos(theta) = 1/3.
theta: interior dihedral angle; L: edge length; opening: distance between the
two free outer vertices, L/9; kappa: hoop strain of uniform angular closure.
The gap is found independently by counting uncovered directions.
"""
import itertools
import numpy as np
import sympy as sp


def reflect(point, a, b, c):
    """Mirror a point in the plane through a, b and c, exactly."""
    normal = (b - a).cross(c - a)
    return point - 2 * normal.dot(point - a) / normal.dot(normal) * normal


# Tetrahedron on alternate corners of a cube
A = sp.Matrix([1, 1, 1])
B = sp.Matrix([1, -1, -1])
outer = [sp.Matrix([-1, 1, -1]), sp.Matrix([-1, -1, 1])]
corners = [A, B] + outer
for p, q in itertools.combinations(corners, 2):
    assert sorted(abs(x) for x in (p - q)) == [0, 2, 2]
for p, q, r in itertools.combinations(corners, 3):
    face_normal = (q - p).cross(r - p)
    assert len({abs(x) for x in face_normal}) == 1 and face_normal[0] != 0

# Successive twins about edge AB; the sixth is used only to show overlap
for k in range(5):
    outer.append(reflect(outer[k], A, B, outer[k + 1]))
middle = (A + B) / 2
edge_squared = (A - B).dot(A - B)
height_squared = (outer[0] - middle).dot(outer[0] - middle)
assert height_squared == sp.Rational(3, 4) * edge_squared

theta = np.arccos(1 / 3)
delta = 2 * np.pi - 5 * theta
for k in range(5):
    u = np.array(outer[k] - middle, dtype=float).ravel()
    v = np.array(outer[k + 1] - middle, dtype=float).ravel()
    measured = np.arctan2(np.linalg.norm(np.cross(u, v)), u @ v)
    assert abs(measured - theta) < 1e-12

cos_gap = (outer[5] - middle).dot(outer[0] - middle) / height_squared
assert cos_gap == sp.Rational(241, 243)
assert abs(np.arccos(float(cos_gap)) - delta) < 1e-12
opening_squared = (outer[5] - outer[0]).dot(outer[5] - outer[0])
assert opening_squared / edge_squared == sp.Rational(1, 81)
assert np.cos(2 * np.pi / 5) < 1 / 3 < np.cos(np.pi / 3)


def coverage(number_of_tetrahedra, directions):
    """Count tetrahedra containing each point of a small circle about AB."""
    centre = np.array(middle, dtype=float).ravel()
    axis = np.array(B - A, dtype=float).ravel()
    axis /= np.linalg.norm(axis)
    e1 = np.array(outer[0] - middle, dtype=float).ravel()
    e1 /= np.linalg.norm(e1)
    e2 = np.cross(axis, e1)
    phi = (np.arange(directions) + 0.5) * 2 * np.pi / directions
    points = centre + 0.3 * (np.outer(np.cos(phi), e1)
                             + np.outer(np.sin(phi), e2))
    extended = np.vstack([points.T, np.ones(directions)])
    count = np.zeros(directions, dtype=int)
    for k in range(number_of_tetrahedra):
        vertices = np.array(sp.Matrix.hstack(A, B, outer[k], outer[k + 1]),
                            dtype=float)
        weights = np.linalg.solve(np.vstack([vertices, np.ones(4)]), extended)
        count += np.all(weights > 0, axis=0)
    return count


meshes = (3600, 36000)
sampled_gaps = []
for directions in meshes:
    count = coverage(5, directions)
    assert count.max() == 1
    gap = 360 * np.mean(count == 0)
    # An interval can gain or lose at most one sampling cell at its ends.
    assert abs(gap - np.degrees(delta)) < 1.01 * 360 / directions
    sampled_gaps.append(gap)
assert coverage(6, meshes[1]).max() == 2

# Atomic test of the twin plane, lengths in units of the lattice parameter
cells = np.array(list(itertools.product(range(-3, 4), repeat=3)), dtype=float)
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25])
atoms = (cells[:, None, :] + basis[None, :, :]).reshape(-1, 3)
normal_111 = np.ones(3) / np.sqrt(3)
bond = np.sqrt(3) / 4


def twin_keeps_bonding(plane_height):
    """Check neighbour number, bond lengths and angles beside a mirror."""
    lower = atoms[atoms @ normal_111 < plane_height]
    shift = 2 * (plane_height - lower @ normal_111)
    crystal = np.vstack([lower, lower + shift[:, None] * normal_111])
    origin = plane_height * normal_111
    central = crystal[np.linalg.norm(crystal - origin, axis=1) < 1.2]
    assert len(central) > 20
    for atom in central:
        vectors = crystal - atom
        distances = np.linalg.norm(vectors, axis=1)
        order = np.argsort(distances)
        nearest = vectors[order[1:5]]
        if not np.allclose(distances[order[1:5]], bond, atol=1e-10):
            return False
        if distances[order[5]] < 0.6:
            return False
        cosines = (nearest @ nearest.T / bond**2)[np.triu_indices(4, 1)]
        if not np.allclose(cosines, -1 / 3, atol=1e-10):
            return False
    return True


bond_midplane = bond / 2
double_layer_midplane = (bond - 1 / np.sqrt(3)) / 2
good_twin = twin_keeps_bonding(bond_midplane)
bad_twin = twin_keeps_bonding(double_layer_midplane)
assert good_twin and not bad_twin

# Uniform angular closure, checked from its numerical deformation gradient
kappa = delta / (5 * theta)


def close_gap(position):
    radius = np.hypot(*position)
    angle = np.arctan2(position[1], position[0]) % (2 * np.pi)
    new_angle = angle * 2 * np.pi / (5 * theta)
    return radius * np.array([np.cos(new_angle), np.sin(new_angle)])


step = 1e-5
for radius, angle in ((0.4, 0.5), (1.0, 2.5), (2.0, 5.5)):
    position = radius * np.array([np.cos(angle), np.sin(angle)])
    gradient = np.column_stack([
        (close_gap(position + step * e) - close_gap(position - step * e))
        / (2 * step) for e in np.eye(2)])
    stretches = np.linalg.svd(gradient, compute_uv=False)
    assert np.allclose(stretches, [1 + kappa, 1], atol=1e-7)

# Example: chosen particle size and rough diamond parameters
edge_nm = 500.0
lattice_nm = 0.36
stiffness_gpa = 1200.0
height_nm = np.sqrt(3) * edge_nm / 2
opening_nm = 2 * height_nm * np.sin(delta / 2)
assert abs(opening_nm - edge_nm * float(sp.sqrt(
    opening_squared / edge_squared))) < 1e-9
spacing_nm = lattice_nm / np.sqrt(3)

print("GEOMETRY")
print(f"cosine of dihedral angle = {np.cos(theta):.6f} (no unit)")
print(f"dihedral angle theta = {np.degrees(theta):.4f} degrees")
print(f"cosine of 72 degrees = {np.cos(2*np.pi/5):.6f} (no unit)")
print(f"five dihedral angles = {np.degrees(5*theta):.4f} degrees")
print(f"six dihedral angles = {np.degrees(6*theta):.4f} degrees")
print(f"exact cosine of gap = {cos_gap} (no unit)")
print(f"gap delta = {np.degrees(delta):.4f} degrees")
print(f"gap delta = {delta:.5f} rad")
print(f"exact (opening/edge)^2 = {opening_squared/edge_squared} (no unit)")
print("INDEPENDENT COUNT OF UNCOVERED DIRECTIONS")
for directions, gap in zip(meshes, sampled_gaps):
    print(f"gap with {directions} directions = {gap:.3f} degrees")
print(f"shift between meshes = {sampled_gaps[1]-sampled_gaps[0]:.3f} degrees")
print("TWIN PLANE")
print(f"bond-midpoint mirror keeps bonding: {good_twin}")
print(f"double-layer mirror keeps bonding: {bad_twin}")
print("EXAMPLE: DIAMOND PARTICLE")
print(f"chosen edge length = {edge_nm:.0f} nm")
print(f"distance from common edge to outer vertex = {height_nm:.1f} nm")
print(f"outer opening = {opening_nm:.2f} nm")
print(f"rough lattice parameter = {lattice_nm:.2f} nm")
print(f"rough {{111}} lattice spacing = {spacing_nm:.2f} nm")
print(f"opening / lattice spacing = {opening_nm/spacing_nm:.0f} (rough)")
print("NEGLECTED EFFECT: UNIFORM CLOSURE BY STRAIN")
print(f"angle added per tetrahedron = {np.degrees(delta/5):.3f} degrees")
print(f"hoop strain kappa = {100*kappa:.2f} percent")
print(f"rough longitudinal stiffness = {stiffness_gpa:.0f} GPa")
print(f"rough hoop stress = {stiffness_gpa*kappa:.0f} GPa")
print("no test failed")
```

Running it gives:

```
GEOMETRY
cosine of dihedral angle = 0.333333 (no unit)
dihedral angle theta = 70.5288 degrees
cosine of 72 degrees = 0.309017 (no unit)
five dihedral angles = 352.6439 degrees
six dihedral angles = 423.1727 degrees
exact cosine of gap = 241/243 (no unit)
gap delta = 7.3561 degrees
gap delta = 0.12839 rad
exact (opening/edge)^2 = 1/81 (no unit)
INDEPENDENT COUNT OF UNCOVERED DIRECTIONS
gap with 3600 directions = 7.400 degrees
gap with 36000 directions = 7.360 degrees
shift between meshes = -0.040 degrees
TWIN PLANE
bond-midpoint mirror keeps bonding: True
double-layer mirror keeps bonding: False
EXAMPLE: DIAMOND PARTICLE
chosen edge length = 500 nm
distance from common edge to outer vertex = 433.0 nm
outer opening = 55.56 nm
rough lattice parameter = 0.36 nm
rough {111} lattice spacing = 0.21 nm
opening / lattice spacing = 267 (rough)
NEGLECTED EFFECT: UNIFORM CLOSURE BY STRAIN
angle added per tetrahedron = 1.471 degrees
hoop strain kappa = 2.09 percent
rough longitudinal stiffness = 1200 GPa
rough hoop stress = 25 GPa
no test failed
```
